# Why a 90 Degree Contact Angle Leaves a Capillary Load: a program that tests the result

```python
# RESULT UNDER TEST: liquid between two parallel fins, outer faces dry.
# Per unit fin length, with liquid-vapour tension gamma, contact angle theta,
# gap d and contact height h:
#   suction p = 2 gamma cos(theta)/d
#   closing force F = gamma sin(theta) + p h
#   closing moment about the foot of the wetted face
#     M = gamma h sin(theta) + p h^2/2
# About the fin's mid-plane the vertical pull adds gamma cos(theta) w/2, which
# is zero at 90 degrees and is left out of the bending figures at 0 degrees.
# At theta = 90 degrees p = 0, but F = gamma and M = gamma h remain.
# Example units: nm, nN, GPa (= nN/nm^2), N/m (= nN/nm).
# D = E' w^3/12 is the bending stiffness of a fin of width w per unit length.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq


def wall_load(theta, gamma, h, d):
    """Derived formulas: suction, closing force, closing moment."""
    p = 2 * gamma * np.cos(theta) / d
    line = gamma * np.sin(theta)
    return p, line + p * h, line * h + p * h**2 / 2


def arc_ratio(f):
    """Arc length over chord for an arc of half-angle f."""
    return 1 / np.sinc(f / np.pi)


def half_segment(f):
    """Half the circular-segment area, for unit half-chord."""
    if abs(f) < 1e-2:
        return f / 3 * (1 + 2 * f**2 / 15)
    return (f - np.sin(f) * np.cos(f)) / (2 * np.sin(f)**2)


# --- Liquid slug with two menisci: minimise energy at fixed volume, gamma = 1
def slug(theta, d, volume):
    def height(f):
        return (volume + d**2 * half_segment(f)) / d

    def energy(f):
        return 2 * d * arc_ratio(f) - 2 * np.cos(theta) * height(f)

    best = minimize_scalar(energy, bounds=(-1.5, 1.5), method="bounded",
                           options={"xatol": 1e-10})
    return best.fun, best.x, height(best.x)


def slug_force(theta, d, volume, step=1e-3):
    return (slug(theta, d + step, volume)[0]
            - slug(theta, d - step, volume)[0]) / (2 * step)


for degrees in (30, 60, 90, 120):
    th = np.radians(degrees)
    for volume in (3.0, 6.0):
        _, f, hw = slug(th, 1.0, volume)
        p, force, _ = wall_load(th, 1.0, hw / 2, 1.0)
        measured = slug_force(th, 1.0, volume)
        dv = 1e-3
        pressure = (slug(th, 1.0, volume + dv)[0]
                    - slug(th, 1.0, volume - dv)[0]) / (2 * dv)
        sag = 0.5 * np.tan(f / 2)
        cut_force = 2 - pressure * (hw - 2 * sag)
        assert abs(f - (np.pi / 2 - th)) < 1e-5
        assert abs(pressure + p) < 1e-5
        assert abs(measured - 2 * force) < 1e-4
        assert abs(cut_force - measured) < 1e-4


# --- Rigid wall turned about its foot; half-gap s, fixed liquid volume
def hinged_energy(theta, beta, s, volume):
    t = np.tan(beta)

    def energy(f):
        g = half_segment(f)
        z = brentq(lambda y: s * y - y**2 * t / 2 - (s - y * t)**2 * g - volume,
                   0.4 * volume / s, 2 * volume / s)
        return (s - z * t) * arc_ratio(f) - np.cos(theta) * z / np.cos(beta)

    return minimize_scalar(energy, bounds=(-1.4, 1.4), method="bounded",
                           options={"xatol": 1e-9}).fun


def hinged_moment(theta, h, d, beta=3e-4):
    s = d / 2
    volume = s * h - s**2 * half_segment(np.pi / 2 - theta)
    return -(hinged_energy(theta, beta, s, volume)
             - hinged_energy(theta, -beta, s, volume)) / (2 * beta)


for degrees in (40, 70, 90, 115):
    th = np.radians(degrees)
    expected = wall_load(th, 1.0, 3.0, 1.0)[2]
    assert abs(hinged_moment(th, 3.0, 1.0) - expected) < 1e-3

# --- Example inputs (rough typical values for GaAs and water)
gamma = 0.072
width, height, gap, level, low_level = 12.0, 100.0, 30.0, 90.0, 60.0
C11, C12, C44 = 119.0, 54.0, 59.0
density, temperature = 1000.0, 298.0

# --- Plane-strain bending modulus: height [001], zero strain along the fin
S11 = (C11 + C12) / ((C11 - C12) * (C11 + 2 * C12))
S12 = -C12 / ((C11 - C12) * (C11 + 2 * C12))
S44 = 1 / C44
S_along_110 = S11 - (S11 - S12 - S44 / 2) / 2
E110 = 1 / (S11 - S12**2 / S_along_110)
E100 = 1 / (S11 - S12**2 / S11)
one = np.eye(3)
C = (C12 * np.einsum("ij,kl->ijkl", one, one)
     + C44 * (np.einsum("ik,jl->ijkl", one, one)
              + np.einsum("il,jk->ijkl", one, one)))
for i in range(3):
    C[i, i, i, i] += C11 - C12 - 2 * C44
r = 1 / np.sqrt(2)
axes_110 = np.array([[r, -r, 0], [r, r, 0], [0, 0, 1]])
for axes, modulus in ((one, E100), (axes_110, E110)):
    R = np.einsum("ai,bj,ck,dl,ijkl->abcd", axes, axes, axes, axes, C)
    direct = R[2, 2, 2, 2] - R[2, 2, 0, 0]**2 / R[0, 0, 0, 0]
    assert abs(direct / modulus - 1) < 1e-10
D = E110 * width**3 / 12


# --- Beam finite elements: 10 elements, clamped foot
def beam(point_loads, q=0.0, q_top=0.0):
    n = 10
    l = height / n
    K, load = np.zeros((2 * n + 2, 2 * n + 2)), np.zeros(2 * n + 2)
    k = D / l**3 * np.array([[12, 6*l, -12, 6*l], [6*l, 4*l*l, -6*l, 2*l*l],
                             [-12, -6*l, 12, -6*l], [6*l, 2*l*l, -6*l, 4*l*l]])
    for e in range(n):
        part = slice(2 * e, 2 * e + 4)
        K[part, part] += k
        if (e + 1) * l <= q_top + 1e-9:
            load[part] += q * l / 2 * np.array([1, l / 6, 1, -l / 6])
    for z, force in point_loads:
        load[2 * int(round(z / l))] += force
    u = np.zeros(2 * n + 2)
    u[2:] = np.linalg.solve(K[2:, 2:], load[2:])
    return u[::2]


p90, F90, M90 = wall_load(np.pi / 2, gamma, level, gap)
p0, F0, M0 = wall_load(0.0, gamma, level, gap)
u90 = gamma * level**3 / (3 * D)
tip90 = gamma * level**2 * (3 * height - level) / (6 * D)
u0 = p0 * level**4 / (8 * D)
tip_both = gamma * (level**2 * (3 * height - level)
                    - low_level**2 * (3 * height - low_level)) / (6 * D)
node = int(round(level / height * 10))
one_side = beam([(level, gamma)])
assert abs(one_side[node] / u90 - 1) < 1e-8
assert abs(one_side[-1] / tip90 - 1) < 1e-8
assert abs(beam([], p0, level)[node] / u0 - 1) < 1e-8
assert abs(beam([(level, gamma), (low_level, -gamma)])[-1] / tip_both - 1) < 1e-8
assert abs(u90 / u0 - 4 * gap / (3 * level)) < 1e-10

# --- Leaning fins at 90 degrees: stationary total energy at fixed volume.
# Lengths in units of level, tension = 1. No line force is put in.
stiff, s = D / (gamma * level**2), gap / 2 / level
a2, a3, a4, z, f, p, x = sp.symbols("a2 a3 a4 z f p x")
u = a2 * x**2 + a3 * x**3 + a4 * x**4
b = s - u.subs(x, z)
bending = stiff / 2 * sp.integrate(sp.expand(sp.diff(u, x, 2)**2), (x, 0, z))
liquid = (sp.integrate(s - u, (x, 0, z))
          - b**2 * (f - sp.sin(f) * sp.cos(f)) / (2 * sp.sin(f)**2))
total = bending + b * f / sp.sin(f) + p * liquid
equations = [sp.diff(total, v).subs(z, 1) for v in (a2, a3, a4, z, f)]
tilt0 = 1 / (2 * stiff)
solution = sp.nsolve(equations, (a2, a3, a4, f, p),
                     (tilt0, -tilt0 / 3, 0, tilt0, tilt0 / s), prec=30)
c2, c3, c4, f_sol, p_sol = [float(v) for v in solution]
# Derived coupled equations, solved by iteration
tilt, suction = tilt0, 0.0
for _ in range(200):
    deflection = np.cos(tilt) / (3 * stiff) + suction / (8 * stiff)
    suction = np.sin(tilt) / (s - deflection)
    tilt = np.arctan(np.cos(tilt) / (2 * stiff) + suction / (6 * stiff))
assert abs(c2 + c3 + c4 - deflection) < 1e-8
assert abs(p_sol - suction) < 1e-8
assert abs(f_sol - np.arctan(2 * c2 + 3 * c3 + 4 * c4)) < 1e-8
assert suction > 0
u_coupled = deflection * level
p_lean = suction * gamma / level

# --- Null angles, checked against minimised energies
null_force = np.pi - np.arctan(2 * level / gap)
null_moment = np.pi - np.arctan(level / gap)
ratio = level / gap
slug_volume = 2 * ratio - half_segment(np.pi / 2 - null_force)
assert abs(slug_force(null_force, 1.0, slug_volume)) < 1e-4
assert abs(hinged_moment(null_moment, ratio, 1.0)) < 1e-3

# --- Root compliance: isotropic half-plane under linear bending stress.
# With the fin's modulus this is a rough estimate, on the high side for GaAs.
nodes, weights = np.polynomial.legendre.leggauss(30)
J = sum(wt * y * quad(lambda t: t * np.log(abs(y - t)), -1, 1,
                      points=[y], limit=200)[0]
        for y, wt in zip(nodes, weights))
assert abs(J + 1) < 1e-3
root_coefficient = 18 / np.pi
u_root = root_coefficient * M90 / (E110 * width**2) * level
u_shear = 1.2 * gamma * level / (C44 * width)
stress_jump_ratio = 1.5 * (width / 2) / level
gravity_ratio = density * const.g * (level * 1e-9)**2 / 2 / gamma
roughness = np.sqrt(const.k * temperature / gamma) * 1e9
F85 = wall_load(np.radians(85), gamma, level, gap)[1]
F95 = wall_load(np.radians(95), gamma, level, gap)[1]


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (GaAs and water values are rough)")
show("liquid-vapour tension", gamma, "N/m")
show("fin width", width, "nm", 0)
show("fin height", height, "nm", 0)
show("gap", gap, "nm", 0)
show("liquid level", level, "nm", 0)
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
show("liquid density", density, "kg/m^3", 0)
show("temperature", temperature, "K", 0)
print("LOADS PER UNIT FIN LENGTH, PARALLEL WALLS")
show("suction at 90 deg", abs(p90) * 1e3, "MPa")
show("closing force at 90 deg", F90, "N/m")
show("closing moment at 90 deg", M90, "nN")
show("suction at 0 deg", p0 * 1e3, "MPa", 2)
show("closing force at 0 deg", F0, "N/m")
show("closing moment at 0 deg", M0, "nN", 2)
show("force ratio, 90 deg to 0 deg", F90 / F0, "(no unit)")
show("closing force at 85 deg", F85, "N/m", 4)
show("closing force at 95 deg", F95, "N/m", 4)
show("angle of zero force", np.degrees(null_force), "deg", 1)
show("angle of zero moment", np.degrees(null_moment), "deg", 1)
print("BENDING, PARALLEL-WALL LOADS")
show("plane-strain modulus, fin along [110]", E110, "GPa", 1)
show("bending stiffness D", D, "nN nm", 0)
show("deflection at liquid level, 90 deg", u90, "nm")
show("tip deflection, 90 deg", tip90, "nm")
show("deflection at liquid level, 0 deg", u0, "nm")
show("deflection ratio, 90 deg to 0 deg", u90 / u0, "(no unit)")
show("nominal root bending stress, 90 deg", 6 * M90 / width**2 * 1e3, "MPa", 0)
show("nominal root bending strain, 90 deg", 600 * M90 / width**2 / E110, "%", 2)
show("second-side liquid level", low_level, "nm", 0)
show("couple with both sides wet", gamma * (level - low_level), "nN", 2)
show("tip deflection with both sides wet", tip_both, "nm")
print("LEANING FINS AT LOCAL 90 DEG")
show("wall tilt at liquid level", np.degrees(tilt), "deg", 2)
show("suction from leaning", p_lean * 1e3, "MPa")
show("suction force over gamma", p_lean * level / gamma, "(no unit)")
show("coupled deflection at liquid level", u_coupled, "nm")
show("gap left at liquid level", gap - 2 * u_coupled, "nm", 2)
print("SIZE OF NEGLECTED EFFECTS")
show("root-rotation coefficient", root_coefficient, "(no unit)", 2)
show("added deflection, root compliance (high estimate)", u_root, "nm")
show("root estimate over simple deflection", u_root / u90, "(no unit)")
show("added deflection, shear", u_shear, "nm")
show("modulus, fin along [100]", E100, "GPa", 1)
show("deflection share if surface-stress jump = gamma",
     stress_jump_ratio, "(no unit)")
print(f"hydrostatic force over gamma: {gravity_ratio:.1e} (no unit)")
show("thermal roughness length sqrt(kT/gamma)", roughness, "nm", 2)
print("checks complete")
```

Printed output:

```
INPUTS (GaAs and water values are rough)
liquid-vapour tension: 0.072 N/m
fin width: 12 nm
fin height: 100 nm
gap: 30 nm
liquid level: 90 nm
C11, C12, C44: 119, 54, 59 GPa
liquid density: 1000 kg/m^3
temperature: 298 K
LOADS PER UNIT FIN LENGTH, PARALLEL WALLS
suction at 90 deg: 0.000 MPa
closing force at 90 deg: 0.072 N/m
closing moment at 90 deg: 6.480 nN
suction at 0 deg: 4.80 MPa
closing force at 0 deg: 0.432 N/m
closing moment at 0 deg: 19.44 nN
force ratio, 90 deg to 0 deg: 0.167 (no unit)
closing force at 85 deg: 0.1094 N/m
closing force at 95 deg: 0.0341 N/m
angle of zero force: 99.5 deg
angle of zero moment: 108.4 deg
BENDING, PARALLEL-WALL LOADS
plane-strain modulus, fin along [110]: 99.0 GPa
bending stiffness D: 14250 nN nm
deflection at liquid level, 90 deg: 1.228 nm
tip deflection, 90 deg: 1.432 nm
deflection at liquid level, 0 deg: 2.763 nm
deflection ratio, 90 deg to 0 deg: 0.444 (no unit)
nominal root bending stress, 90 deg: 270 MPa
nominal root bending strain, 90 deg: 0.27 %
second-side liquid level: 60 nm
couple with both sides wet: 2.16 nN
tip deflection with both sides wet: 0.705 nm
LEANING FINS AT LOCAL 90 DEG
wall tilt at liquid level: 1.23 deg
suction from leaning: 0.112 MPa
suction force over gamma: 0.141 (no unit)
coupled deflection at liquid level: 1.292 nm
gap left at liquid level: 27.42 nm
SIZE OF NEGLECTED EFFECTS
root-rotation coefficient: 5.73 (no unit)
added deflection, root compliance (high estimate): 0.234 nm
root estimate over simple deflection: 0.191 (no unit)
added deflection, shear: 0.011 nm
modulus, fin along [100]: 94.5 GPa
deflection share if surface-stress jump = gamma: 0.100 (no unit)
hydrostatic force over gamma: 5.5e-10 (no unit)
thermal roughness length sqrt(kT/gamma): 0.24 nm
checks complete
```
